Butterfly Strain Loop from 180 Degree Switching and Linear Piezoelectricity

Suppose a polarization loop is known and the thickness change of the plate is wanted from it. The calculation takes d33 times the field times a polarization divided by its saturation value, and one must decide which polarization to use. The total polarization contains the part that domain reversal has switched and the part that the field induces reversibly. The switched part belongs in the formula. With it, a butterfly loop follows from linear piezoelectricity, although the material has no strain that switching alone could release.

**The statement and its conventions**

A plate of thickness t lies between two electrodes that cover its faces completely, with its polar axis along the thickness, direction 3. It contains up domains, with polarization +Ps, and down domains, with −Ps. Their volume fractions are f₊ and f₋, and f₊ + f₋ = 1. The normalized net switched polarization is

p = f₊ − f₋.

The field E is the applied voltage divided by t, positive when it points along +Ps. The coefficient d33 > 0 is that of an up domain. S is the mean thickness strain relative to the plate at zero field. The claim is

S(E) = d33 E p(E).  (1)

The plate is free of applied forces, and the domain walls are parallel to the polar axis and run from one electrode to the other. The function p(E) has two branches because switching is hysteretic. Equation (1) does not predict these branches; it turns them into strain.

**First derivation: averaging piezoelectric domains**

Let the paraelectric parent phase have an inversion centre. Inversion then carries an up domain into a down domain. Strain and stress are unchanged by inversion, while the electric field changes sign. The spontaneous strain and the elastic compliance are therefore equal in the two domains, and the piezoelectric coefficients are opposite. Since the spontaneous strain is common to both, it drops out of S.

In each domain the linear law for the thickness strain is

S₃₃ = s₃₃ₖₗ Tₖₗ ± d33 E₃,  (2)

with + for up and − for down. Here T is the stress, s is the compliance at constant field, and repeated indices are summed. Transverse fields do not appear: the coefficients linking them to S₃₃ form a vector perpendicular to the axis, and such a vector must vanish if the crystal has a rotation axis along direction 3.

Neighbouring columns are bonded. One wants to lengthen and the other to shorten, so the local stress is not zero. Its mean is. In equilibrium ∂ₖTᵢₖ = 0, hence Tᵢⱼ = ∂ₖ(xⱼTᵢₖ), and the divergence theorem gives

∫ Tᵢⱼ dV = ∮ xⱼ Tᵢₖ nₖ dA = 0,

because the traction Tᵢₖnₖ vanishes on a free surface. Electrostatic forces linear in E, of the form PsE, are counted as part of the measured d33; the remaining pull between the electrodes is quadratic in E and is dropped at linear order.

Now average (2) over the volume. Because s is the same everywhere, it comes out of the average and multiplies zero. Each line along the thickness stays within one column and carries the full voltage, so the mean of E₃ in every column is E. What remains is

S = f₊ d33 E − f₋ d33 E = d33 E (f₊ − f₋) = d33 E p.

The mean of S₃₃ is also the mean change of distance between the two faces divided by t, which is what a measurement averaging over the electrode area sees. The faces of a partly switched plate are corrugated, so a point probe or a flat contact need not record the mean.

A one-dimensional model shows why equal compliance matters. Let columns of stiffness c₊ and c₋ share one strain S, with stresses T₊ = c₊(S − d33E) and T₋ = c₋(S + d33E). Setting f₊T₊ + f₋T₋ = 0 gives

S = d33 E (f₊c₊ − f₋c₋)/(f₊c₊ + f₋c₋).

For c₊ = c₋ this is (1). For unequal stiffness the strain would not vanish at p = 0, since the stiffer columns would prevail.

**Second derivation: electrostriction in a Landau model**

The second route does not start from a piezoelectric coefficient. It takes the strain of a stress-free domain to be even in the polarization P,

S = Q(P² − Ps²),  (3)

where Q is the electrostrictive coefficient, and finds P from the energy density

G = −(a/2)P² + (b/4)P⁴ − EP,  with a, b > 0.

The equilibrium condition dG/dP = 0 reads

−aP + bP³ = E.

At E = 0 it gives Ps² = a/b. The slope dE/dP at ±Ps is −a + 3bPs² = 2a, so the permittivity is ε = 1/(2a). The small difference between P and electric displacement in the field-induced part is ignored here.

Write y = P/Ps and x = εE/Ps. Since bPs² = a, dividing the equilibrium condition by aPs gives

y³ − y = E/(aPs) = 2x.  (4)

In an up domain put y = 1 + δ. Then (4) becomes

2δ + 3δ² + δ³ = 2x.

To first order δ = x. Putting this into the quadratic term gives δ = x − (3/2)x² to second order, and therefore

y² − 1 = 2δ + δ² = 2x − 3x² + x² = 2x − 2x².

In a down domain put y = −1 + δ. Then 2δ − 3δ² + δ³ = 2x, so δ = x + (3/2)x² and

y² − 1 = −2δ + δ² = −2x − 3x² + x² = −2x − 2x².

The linear terms are opposite and the quadratic terms are equal. Averaging with the weights f₊ and f₋ gives

S = QPs²(2xp − 2x²).

The factor in the first term is 2QPs²x = 2QPsεE. This identifies the piezoelectric coefficient,

d33 = 2QPsε,

and the strain becomes

S = d33 E p − d33 εE²/Ps,  (5)

up to terms of third order in x, for domains that are free of stress. The expansion needs |x| well below 1/(3√3) ≈ 0.19, where (4) loses the solution for a domain opposed to the field; in the example below x is about 0.01. The first term is (1).

The same expansion shows what happens if the total polarization is used instead. The mean total polarization divided by Ps is p + x to first order. Inserting it in place of p would give

d33 E (p + x) = d33 E p + d33 εE²/Ps.

The added term has the opposite sign to the correction in (5). Relative to the Landau strain, the error is thus 2d33εE²/Ps at leading order.

**What each derivation assumes**

Both derivations need reversed domains related by inversion, and both treat p(E) as given. They differ in what they require of the material and in what they can say about errors.

The first needs linear response, equal compliances, zero mean stress and columns that span the plate. It allows internal stresses of any pattern and does not ask where d33 comes from. It cannot tell at what field linearity fails.

The second needs a single polarization component, a strain proportional to P² and a quartic energy. In return it relates d33 to Q, Ps and ε and supplies the next term. It treats each domain as stress-free. The averaging argument of the first carries the linear term over to bonded columns, but not the quadratic one. An axial stress T replaces a by a + 2QT, so the magnitude of d33, proportional to (a + 2QT)^(−1/2), changes by the fraction −2QεT. In the one-dimensional model with compliance s the column stresses are T₊ = −2f₋d33E/s and T₋ = +2f₊d33E/s, and averaging adds 8f₊f₋d33²QεE²/s to the strain. The quadratic term of (5) is thus multiplied by 1 − 4f₊f₋k², where k² = d33²/(εs). This is at most a 4% change for the lithium niobate values below with s = 5 × 10⁻¹² Pa⁻¹, but a large one in strongly coupled materials.

The sign of the quadratic term depends on the model. If the permittivity were constant, P would equal ±Ps + εE, and (3) would give

S = Q(±2PsεE + ε²E²),

with a correction of +d33εE²/(2Ps). The Landau permittivity changes with field, and this reverses the sign. Symmetry requires only that the quadratic term be the same in up and down domains. With constant permittivity, inserting p or p + x would miss the strain by equal amounts in opposite directions, so the smaller quadratic error of p belongs to the Landau model. What holds in general is that p, a difference of volume fractions, is the factor in the linear law.

**From the polarization loop to the butterfly**

Let the drive saturate the plate in both directions and let there be no internal bias. The falling and rising branches are then related by p_fall(E) = −p_rise(−E), and (1) gives

S_fall(E) = −d33 E p_rise(−E) = d33(−E) p_rise(−E) = S_rise(−E).

The two strain branches are mirror images in the vertical axis. Each vanishes at E = 0, where the factor E is zero, and at its coercive field, where p is zero. The model therefore has no remanent strain.

The slope of a branch is

dS/dE = d33(p + E dp/dE).  (6)

At E = 0 it is d33 p(0), positive on the falling branch and negative on the rising one. It gives the full d33 only when the plate is fully poled. At the coercive field Ec, p = 0 and the slope is d33 Ec dp/dE, which measures how fast domains switch.

For an explicit loop take the rising branch

p = tanh((E − Ec)/w),

where w is the width of the switching step and Ec is much larger than w. To find the lowest strain, set (6) to zero with u = (E − Ec)/w:

tanh u + (Ec/w + u)/cosh²u = 0.

Multiply by cosh²u, set u = −v, and double the result:

sinh 2v + 2v = 2Ec/w.  (7)

The left side rises steadily with v, so there is one solution. The slope is negative at smaller fields and positive at larger ones, so the point is a minimum. From (7), Ec − wv = (w/2) sinh 2v. Hence

E_min = Ec − wv = w sinh v cosh v,

S_min = −d33 E_min tanh v = −d33 w sinh²v.

For very sharp switching v grows only logarithmically as w falls, so wv → 0 and tanh v → 1. The lowest strain then tends to −d33Ec. A finite width makes the tail shallower, because some domains switch before Ec.

The area of a wing has an equally direct meaning if the domains switch independently. Let a domain switch up at +h and down at −h. For 0 < E < h its strain is +d33E on the falling branch and −d33E on the rising one. It contributes

∫₀ʰ 2d33E dE = d33h².

The wing area is therefore d33⟨h²⟩ = d33(⟨h⟩² + σ²), where σ² is the variance of h. The coercive field, where p = 0, is the median of h; for a symmetric density it equals the mean, and the area is d33(Ec² + σ²). For the tanh branch the density of h is 1/(2w cosh²u), with u = (h − Ec)/w, so

σ² = (w²/2) ∫ u²/cosh²u du, over all u.

The integrand is even. Integrating by parts on the positive half gives 4∫₀^∞ u(1 − tanh u) du for the whole integral. Expanding 1 − tanh u = 2(e⁻²ᵘ − e⁻⁴ᵘ + e⁻⁶ᵘ − …) and integrating term by term turns this into

2(1 − 1/4 + 1/9 − …) = π²/6.

Thus σ² = π²w²/12, apart from exponentially small corrections from thresholds near zero. The left wing has the same size but opposite circulation, so the signed area of the whole butterfly is zero.

**A lithium niobate plate**

Take a plate 0.5 mm thick in the regime of congruent lithium niobate, whose ferroelectric domains are of the 180 degree kind. Rough values are d33 = 7 pm/V, Ps = 70 µC/cm², relative permittivity 28 and Ec = 190 kV/cm. The width w = 20 kV/cm, the amplitude 300 kV/cm and the period 10 s are chosen. For the arithmetic, 1 pm/V times 1 kV/cm is a strain of 0.1 × 10⁻⁶.

At full field p is practically 1, and

S = 0.7 × 300 × 10⁻⁶ = 210 × 10⁻⁶.

Over 0.5 mm this is a thickness change of 105 nm. Equation (7) has 2Ec/w = 19 on the right and gives v = 1.72. The lowest point of the rising branch lies at 190 − 20 × 1.72 ≈ 156 kV/cm, where p = −0.94, and

S_min ≈ −0.7 × 155.6 × 0.938 × 10⁻⁶ ≈ −102 × 10⁻⁶.

The plate is then 51 nm thinner than at zero field. The sharp-switching limit would be −133 × 10⁻⁶.

The rising branch thus starts at +210 × 10⁻⁶ at −300 kV/cm, falls to zero at zero field, reaches its minimum near 156 kV/cm, crosses zero at 190 kV/cm and climbs back to +210 × 10⁻⁶. At the second crossing its slope is 7 × 190/20 = 66.5 pm/V, over nine times d33, although every domain still has |d33| = 7 pm/V.

The wing area is 0.7 × (190² + 329) × 10⁻⁶ ≈ 25 500 × 10⁻⁶ kV/cm. As a test, 2000 domains with Landau polarizations and individual thresholds were driven through the full cycle. Their right wing had an area of 25 501 × 10⁻⁶ kV/cm, and their lowest strain was −102.7 × 10⁻⁶. The latter is slightly deeper than the linear result, as (5) requires: the quadratic term at 156 kV/cm is about −0.6 × 10⁻⁶. For a continuous distribution of thresholds the value is −102.8 × 10⁻⁶; the last digit reflects the finite number of domains and field steps.

**What the real plate adds**

In the quartic model the quadratic term at full field is −2.2 × 10⁻⁶, about 1% of the linear strain. This is an estimate of size only: far below the transition higher powers of P matter, and replacing the P⁴ term by a P⁶ term at the same d33, Ps and ε gives −4.3 × 10⁻⁶. The dropped electrostatic pull is also quadratic in E; estimated as s33εE²/2 it is about −0.6 × 10⁻⁶. Inserting the total polarization divided by Ps gives an error of 4.4 × 10⁻⁶ relative to the quartic Landau strain, close to twice the 2.2 × 10⁻⁶ missed by p. The choice matters little here, but the relative error of this insertion at saturation is about 2εE/Ps in the quartic model, or 3εE/Ps with the P⁶ energy, and grows with permittivity. If the total polarization is divided by its value at full field instead, the result at full field equals that of p, and the difference moves to lower fields: the slope at E = 0 falls by the fraction εE_max/Ps, with E_max the amplitude, about 1% here.

Congruent crystals have an internal bias field, which breaks the symmetry assumed for p(E). With a rough bias of 20 kV/cm the coercive fields become 210 and −170 kV/cm. If the bias only shifts the switching thresholds, the tails are −115 × 10⁻⁶ and −89 × 10⁻⁶, a change of about 13% either way, and both branches still pass through zero strain at E = 0. If it also acts on the lattice as a field E_b, up and down domains are no longer related by inversion and the factor E in (1) becomes E − E_b. The whole butterfly is then displaced by 20 kV/cm: measured from the crossing point the tails are equally deep, the linear strains at +300 and −300 kV/cm are 196 × 10⁻⁶ and 224 × 10⁻⁶, and the two branches differ at zero field by 2d33E_b = 28 × 10⁻⁶. The model does not decide which description fits a given crystal.

Bonding leaves the mean strain alone at linear order but loads the domains. For a laminate with rough lithium niobate compliances, half switched at Ec, the up columns carry an axial stress of −28 MPa. This is the limit of domains much narrower than the plate is thick. The free faces relax the stress in wider ones: with the field held uniform, its mean over an up column is about −12 MPa for a width of t/2 and −5 MPa for a width of t, and letting the stress act back on the field shifts these values to about −13 and −5.5 MPa. The up columns are compressed because they try to lengthen against their neighbours. The relaxation corrugates the faces: the local thickness change then ranges over about ±46 nm for a width of t/2 (±50 nm with the field held uniform) and ±67 nm for a width of t, while its mean is zero. In a material that also has non-180 degree domains, switching of those domains would change the spontaneous strain, and (1) would be incomplete.

Heating can be a much larger disturbance. A domain with threshold h dissipates 2Psh at each of its two reversals, so the mean work per cycle is 4Ps⟨h⟩, which for the symmetric tanh density is

4PsEc = 4 × 0.70 C/m² × 1.9 × 10⁷ V/m = 53 J/cm³.

Take as rough values a heat capacity of 2.9 J/(cm³ K), a thermal diffusivity of 1.5 mm²/s and an expansion coefficient of 5 × 10⁻⁶ K⁻¹ along the polar axis. If all of the work stayed in the plate as heat, one cycle would warm it by about 18 K, and thermal expansion would add 92 × 10⁻⁶, or 44% of the full-field strain. The slow cycle avoids this if the faces are held at a fixed temperature. The plate cools in about 17 ms, while a triangular drive, sweeping 120 kV/cm per second, needs 20/120 s ≈ 0.17 s to cross the width w. The estimated peak warming, averaged over the thickness, is then 0.4 K, and its thermal strain about 2 × 10⁻⁶. Isothermal faces are a strong condition for a plate that must also be free of forces. If the heat leaves only by conduction into a still liquid, with rough thermal constants, the peak warming is about 4 K at the first reversal and 6 K at the fourth in water, and about 6 K and 14 K in oil. The thermal strain is then 20 to 70 × 10⁻⁶, and a period of 10 s is not slow enough to neglect it.

The drive needs 15 kV, and its field is ten times the rough breakdown field of a wide air gap, 30 kV/cm. An air gap of 0.5 mm withstands somewhat under 3 kV, still five to six times too little, so the edges need better insulation than air. A rim left without electrode breaks the condition of fully covered faces: it restrains the lateral strain d31E. For a fully switched region in a thin disc with d31 = −1 pm/V and rough compliances, the strain under the electrode falls by about 0.7% when the electrode radius is 0.9 of the disc radius, and by nearly 4% for a small electrode. The model does not predict breakdown of the crystal or the dependence of Ec on sweep rate. The amplitude of 300 kV/cm, 1.6 times Ec, is chosen to saturate the model loop and may exceed what a congruent plate of this thickness withstands. The model also does not cover domains that end inside the plate during growth: their field need not equal the applied one, and the resulting change of the tail has not been calculated here. At saturation no such domains remain, and the full-field strain is free of this uncertainty. The numerical output below lists further points of the loop.

Calculated quantities

```
INPUTS (material values are rough)
d33 = 7.0 pm/V
Ps = 70 uC/cm2
relative permittivity = 28
coercive field Ec = 190 kV/cm
switching width w = 20 kV/cm
field amplitude = 300 kV/cm
plate thickness = 0.5 mm
period = 10 s
LOOP: E (kV/cm), p rising, S rising, S falling (1e-6)
 -300   -1.0000    210.00    209.99
 -190   -1.0000    133.00      0.00
 -100   -1.0000     70.00    -69.98
    0   -1.0000      0.00      0.00
  100   -0.9998    -69.98     70.00
  150   -0.9640   -101.22    105.00
  190    0.0000      0.00    133.00
  210    0.7616    111.95    147.00
  250    0.9951    174.13    175.00
  300    1.0000    209.99    210.00
FEATURES
tail parameter v = 1.7195
field of lowest strain = 155.6 kV/cm
p at lowest strain = -0.9378
lowest strain = -102.2 e-6
sharp-switching limit -d33 Ec = -133.0 e-6
strain at full field = 210.0 e-6
thickness change at full field = 105.0 nm
thickness change at lowest strain = -51.1 nm
slope at Ec = 66.5 pm/V
area of one wing = 25500 e-6 kV/cm
ensemble: area of right wing = 25501 e-6 kV/cm
ensemble: lowest strain = -102.7 e-6
NEGLECTED EFFECTS
quadratic strain at full field = -2.23 e-6
error if total P is inserted = 4.37 e-6
internal bias field (rough) = 20 kV/cm
deeper tail with bias = -115.3 e-6
shallower tail with bias = -89.1 e-6
axial stress in up columns, p=0, E=Ec: -27.8 MPa
hysteresis work per cycle = 53.2 J/cm3
adiabatic heating per cycle = 18.3 K
its thermal strain = 92 e-6
cooling time of plate = 17 ms
peak heating in slow cycle = 0.38 K
its thermal strain = 1.9 e-6
peak voltage = 15.0 kV
field / rough air breakdown field = 10
```
